# The Morris–Shore transformation: independent pairs and uncoupled states: a numerical check

```python
"""
Morris-Shore transformation.
Result under test: for H/hbar = [[0, f V/2], [conj(f) V^dagger/2, Delta]],
with constant coupling matrix V (lower x upper), common envelope f(t) and
common detuning Delta(t), the singular vectors alpha_n (lower) and beta_n
(upper) of V form independent two-state systems with Rabi frequencies
Omega_n; all remaining states are uncoupled.
Example: J=2 -> J=1 with amplitudes p (Delta m=+1) and s (Delta m=-1).
Angular frequencies are in rad/us and times in us in the example.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from sympy.physics.quantum.cg import CG


def block_hamiltonian(V, detuning, envelope=1.0):
    n_low, n_up = V.shape
    H = np.zeros((n_low + n_up, n_low + n_up), dtype=complex)
    H[:n_low, n_low:] = 0.5 * envelope * V
    H[n_low:, :n_low] = 0.5 * np.conj(envelope) * V.conj().T
    H[n_low:, n_low:] = detuning * np.eye(n_up)
    return H


def integrate(hamiltonian, start, stop, initial, times=None):
    """Direct solution of the Schroedinger equation for columns of initial."""
    shape = initial.shape

    def rhs(t, y):
        return (-1j * hamiltonian(t) @ y.reshape(shape)).ravel()

    sol = solve_ivp(rhs, (start, stop), initial.astype(complex).ravel(),
                    method="DOP853", rtol=1e-10, atol=1e-12, t_eval=times)
    assert sol.success
    return sol.y if times is not None else sol.y[:, -1].reshape(shape)


def bright_pairs(V):
    """Construct the coupled pairs from the eigenvectors of V V^dagger."""
    values, vectors = np.linalg.eigh(V @ V.conj().T)
    order = np.argsort(values)[::-1]
    values, vectors = values[order], vectors[:, order]
    keep = values > 1e-10 * values[0]
    rabi, alpha = np.sqrt(values[keep]), vectors[:, keep]
    for n in range(len(rabi)):
        largest = alpha[np.argmax(abs(alpha[:, n])), n]
        alpha[:, n] *= np.conj(largest) / abs(largest)
    beta = V.conj().T @ alpha / rabi
    return rabi, alpha, beta


def assemble(alpha, beta, pair_propagators, idle_phase):
    """Full propagator from 2x2 propagators and uncoupled states."""
    n_low, n_up = alpha.shape[0], beta.shape[0]
    a, b, c, d = [np.array([u[i, j] for u in pair_propagators])
                  for i, j in ((0, 0), (0, 1), (1, 0), (1, 1))]
    ad, bd = alpha.conj().T, beta.conj().T
    low = np.eye(n_low) + (alpha * (a - 1)) @ ad
    up = idle_phase * (np.eye(n_up) - beta @ bd) + (beta * d) @ bd
    return np.block([[low, (alpha * b) @ bd], [(beta * c) @ ad, up]])


# General complex, rank-deficient coupling with a chirped pulse
rng = np.random.default_rng(7)


def random_complex(rows, cols):
    return rng.normal(size=(rows, cols)) + 1j * rng.normal(size=(rows, cols))


V_random = random_complex(5, 2) @ random_complex(2, 4)
V_random *= 4.0 / np.linalg.norm(V_random, 2)
rabi_r, alpha_r, beta_r = bright_pairs(V_random)
assert len(rabi_r) == 2
assert np.allclose(beta_r.conj().T @ beta_r, np.eye(2), atol=1e-10)
assert np.allclose((alpha_r * rabi_r) @ beta_r.conj().T, V_random, atol=1e-10)
assert np.allclose(rabi_r, np.linalg.svd(V_random)[1][:2], atol=1e-10)

# Uncoupled states counted from the spectrum of the full Hamiltonian
spectrum = np.linalg.eigvalsh(block_hamiltonian(V_random, 1.3))
lower_idle = int(np.sum(abs(spectrum) < 1e-9))
upper_idle = int(np.sum(abs(spectrum - 1.3) < 1e-9))
assert (lower_idle, upper_idle) == (5 - 2, 4 - 2)


def chirped_envelope(t):
    return np.exp(-t**2 + 0.7j * t**2)


def swept_detuning(t):
    return 1.0 + 0.8 * t


def driven(V):
    return lambda t: block_hamiltonian(V, swept_detuning(t),
                                       chirped_envelope(t))


U_direct = integrate(driven(V_random), -3, 3, np.eye(9))
pair_U = [integrate(driven(np.array([[w]])), -3, 3, np.eye(2))
          for w in rabi_r]
idle_phase = np.exp(-6j)  # integral of the swept detuning from -3 to 3 is 6
U_assembled = assemble(alpha_r, beta_r, pair_U, idle_phase)
propagator_error = np.max(abs(U_direct - U_assembled))
assert propagator_error < 1e-7

# Atomic example
Omega, Delta, T = 20.0, 5.0, 0.25
p, s = 0.8, 0.6
lower_m, upper_m = range(-2, 3), range(-1, 2)
clebsch = {(m, q): float(CG(2, m, 1, q, 1, m + q).doit())
           for m in lower_m for q in (-1, 0, 1) if abs(m + q) <= 1}


def atomic_coupling(minus, zero, plus):
    amplitude = {-1: minus, 0: zero, 1: plus}
    V = np.zeros((5, 3))
    for (m, q), coefficient in clebsch.items():
        V[m + 2, m + q + 1] = Omega * amplitude[q] * coefficient
    return V


V = atomic_coupling(s, 0, p)
rabi, alpha, beta = bright_pairs(V)
root = np.sqrt((p**2 - s**2)**2 / 16 + p**2 * s**2 / 100)
closed_rabi = Omega * np.sqrt([0.35 + root, 0.3, 0.35 - root])
assert np.allclose(np.linalg.svd(V)[1], closed_rabi, atol=1e-10)
assert len(rabi) == 3

# Linear polarization must give the same values for either quantization axis
linear = np.linalg.svd(atomic_coupling(2**-0.5, 0, 2**-0.5))[1]
pi_light = np.linalg.svd(atomic_coupling(0, 1, 0))[1]
assert np.allclose(linear, pi_light, atol=1e-10)

# Analytic dark states, tested by direct evolution under the chirped pulse
dark_odd = np.array([0, s, 0, -p, 0])
dark_even = np.array([-s / p, 0, np.sqrt(6), 0, -p / s])
dark_even /= np.linalg.norm(dark_even)
dark = np.zeros((8, 2))
dark[:5] = np.column_stack([dark_odd, dark_even])
dark_final = integrate(driven(V), -3, 3, dark)
assert np.max(abs(dark_final - dark)) < 1e-7

# Constant pulse: Rabi formulas against the full matrix exponential
g = np.sqrt(rabi**2 + Delta**2)
pulses = []
for w, frequency in zip(rabi, g):
    co, si = np.cos(frequency * T / 2), np.sin(frequency * T / 2)
    pulses.append(np.exp(-0.5j * Delta * T) * np.array(
        [[co + 1j * Delta / frequency * si, -1j * w / frequency * si],
         [-1j * w / frequency * si, co - 1j * Delta / frequency * si]]))
U_formula = assemble(alpha, beta, pulses, np.exp(-1j * Delta * T))
H_constant = block_hamiltonian(V, Delta)
U_exponential = expm(-1j * H_constant * T)
assert np.allclose(U_formula, U_exponential, atol=1e-10)
initial = np.eye(8)[0]
populations = abs(U_exponential @ initial)**2
weights = abs(alpha.T @ initial[:5])**2
transition = (rabi / g)**2 * np.sin(g * T / 2)**2
upper_population = np.sum(weights * transition)
assert abs(upper_population - populations[5:].sum()) < 1e-10
dark_weight = dark_even[0]**2
assert abs(weights.sum() + dark_weight - 1) < 1e-10

# On resonance the bright weight is a bound that is closely approached
energies, modes = np.linalg.eigh(block_hamiltonian(V, 0))
scan_times = np.linspace(0, 100, 20001)
phases = np.exp(-1j * np.outer(energies, scan_times))
scan = modes @ (phases * (modes.conj().T @ initial)[:, None])
scan_upper = np.sum(abs(scan[5:])**2, axis=0)
best = int(np.argmax(scan_upper))
assert scan_upper[best] <= weights.sum() + 1e-10
assert scan_upper[best] > 0.99 * weights.sum()

# Unequal lower energies spoil a dark state; a uniform shift does not
shift = 2.0
zeeman = np.diag([shift * m for m in lower_m] + [0] * 3)
uniform = np.diag([shift] * 5 + [0] * 3)
dark_start = dark[:, 0]
zeeman_final = expm(-1j * (H_constant + zeeman) * T) @ dark_start
uniform_final = expm(-1j * (H_constant + uniform) * T) @ dark_start
zeeman_upper = np.sum(abs(zeeman_final[5:])**2)
uniform_upper = np.sum(abs(uniform_final[5:])**2)
dark_bright_element = alpha[:, 1] @ zeeman[:5, :5].real @ dark_odd
assert zeeman_upper > 0.01 and uniform_upper < 1e-12
assert abs(dark_bright_element) > 0.1

# Different envelopes for the two polarization components
width, half_delay = 0.1, 0.1


def two_pulse_coupling(t, offset):
    plus = p * np.exp(-((t + offset) / width)**2)
    minus = s * np.exp(-((t - offset) / width)**2)
    return atomic_coupling(minus, 0, plus)


def peak_upper(offset):
    times = np.linspace(-0.5, 0.5, 401)
    states = integrate(
        lambda t: block_hamiltonian(two_pulse_coupling(t, offset), Delta),
        -0.5, 0.5, dark_start, times)
    return np.max(np.sum(abs(states[5:])**2, axis=0))


def relative_commutator(offset):
    first, second = [two_pulse_coupling(t, offset) for t in (-0.05, 0.05)]
    A, B = first @ first.T, second @ second.T
    return np.linalg.norm(A @ B - B @ A) / np.linalg.norm(A @ B)


delayed_upper, coincident_upper = peak_upper(half_delay), peak_upper(0.0)
delayed_comm = relative_commutator(half_delay)
coincident_comm = relative_commutator(0.0)
assert delayed_upper > 0.01 and coincident_upper < 1e-8
assert delayed_comm > 0.01 and coincident_comm < 1e-10


def row(values, digits=5):
    return "  ".join(f"{value + 0.0:.{digits}f}"
                     for value in np.round(values, digits))


print("Random test: lower states 5, upper states 4, rank", len(rabi_r))
print("Random test: uncoupled lower, upper states:", lower_idle, upper_idle)
print(f"Random test: largest propagator difference: {propagator_error:.1e}")
print(f"Omega = {Omega:.1f} rad/us, Delta = {Delta:.1f} rad/us, T = {T:.2f} us")
print(f"Amplitudes (dimensionless): p = {p:.1f}, s = {s:.1f}")
print("Coupling matrix V (rad/us), columns m' = -1, 0, +1:")
for m in lower_m:
    print(f"  m = {m:+d}: {row(V[m + 2])}")
print("Squared singular values / Omega^2:", row((rabi / Omega)**2))
print("Pair Rabi frequencies Omega_n (rad/us):", row(rabi))
print("Generalized frequencies g_n (rad/us):", row(g))
for n in range(3):
    print(f"alpha_{n + 1}, m = -2..+2: {row(alpha[:, n])}")
    print(f"beta_{n + 1}, m' = -1..+1: {row(beta[:, n])}")
print("Odd-m dark state, m = -2..+2:", row(dark_odd))
print("Even-m dark state, m = -2..+2:", row(dark_even))
print("Start m=-2: weights on alpha_1, alpha_2, alpha_3:", row(weights))
print(f"Start m=-2: dark weight = {dark_weight:.5f}")
print(f"Start m=-2: total bright weight = {weights.sum():.5f}")
print("Pair transition probabilities at T:", row(transition))
print("Contributions to upper population:", row(weights * transition))
print(f"Total upper population at T = {upper_population:.5f}")
print("Lower populations at T, m = -2..+2:", row(populations[:5]))
print("Upper populations at T, m' = -1..+1:", row(populations[5:]))
print(f"Resonant scan, 0 to {scan_times[-1]:.0f} us: highest sampled upper population"
      f" = {scan_upper[best]:.5f} at {scan_times[best]:.3f} us")
print(f"Lower-level shift per unit m = {shift:.1f} rad/us")
print(f"Dark-bright element from shifts = {dark_bright_element:.5f} rad/us")
print(f"Odd dark start, m-dependent shifts: upper population at T"
      f" = {zeeman_upper:.5f}")
print(f"Odd dark start, uniform shift: upper population at T"
      f" = {uniform_upper:.1e}")
print(f"Gaussian 1/e half-width = {width:.2f} us, delay = {2*half_delay:.2f} us")
print(f"Odd dark start, delayed pulses: peak upper population"
      f" = {delayed_upper:.5f}")
print(f"Odd dark start, coincident pulses: peak upper population"
      f" = {coincident_upper:.1e}")
print(f"Relative commutator at -0.05 and +0.05 us, delayed: {delayed_comm:.5f}")
print(f"Relative commutator, coincident: {coincident_comm:.1e}")
print("all tests passed")
```

Running it gives:

```
Random test: lower states 5, upper states 4, rank 2
Random test: uncoupled lower, upper states: 3 2
Random test: largest propagator difference: 4.5e-11
Omega = 20.0 rad/us, Delta = 5.0 rad/us, T = 0.25 us
Amplitudes (dimensionless): p = 0.8, s = 0.6
Coupling matrix V (rad/us), columns m' = -1, 0, +1:
  m = -2: 12.39355  0.00000  0.00000
  m = -1: 0.00000  8.76356  0.00000
  m = +0: 3.79473  0.00000  5.05964
  m = +1: 0.00000  6.57267  0.00000
  m = +2: 0.00000  0.00000  9.29516
Squared singular values / Omega^2: 0.43488  0.30000  0.26512
Pair Rabi frequencies Omega_n (rad/us): 13.18903  10.95445  10.29803
Generalized frequencies g_n (rad/us): 14.10498  12.04159  11.44768
alpha_1, m = -2..+2: 0.89757  0.00000  0.38839  0.00000  0.20863
beta_1, m' = -1..+1: 0.95518  0.00000  0.29603
alpha_2, m = -2..+2: 0.00000  0.80000  0.00000  0.60000  0.00000
beta_2, m' = -1..+1: 0.00000  1.00000  0.00000
alpha_3, m = -2..+2: -0.35627  0.00000  0.36021  0.00000  0.86216
beta_3, m' = -1..+1: -0.29603  0.00000  0.95518
Odd-m dark state, m = -2..+2: 0.00000  0.60000  0.00000  -0.80000  0.00000
Even-m dark state, m = -2..+2: -0.25970  0.00000  0.84817  0.00000  -0.46169
Start m=-2: weights on alpha_1, alpha_2, alpha_3: 0.80563  0.00000  0.12693
Start m=-2: dark weight = 0.06744
Start m=-2: total bright weight = 0.93256
Pair transition probabilities at T: 0.84240  0.82403  0.79351
Contributions to upper population: 0.67866  0.00000  0.10072
Total upper population at T = 0.77938
Lower populations at T, m = -2..+2: 0.14704  0.00000  0.07323  0.00000  0.00035
Upper populations at T, m' = -1..+1: 0.77586  0.00000  0.00351
Resonant scan, 0 to 100 us: highest sampled upper population = 0.93255 at 52.165 us
Lower-level shift per unit m = 2.0 rad/us
Dark-bright element from shifts = -1.92000 rad/us
Odd dark start, m-dependent shifts: upper population at T = 0.06879
Odd dark start, uniform shift: upper population at T = 6.7e-34
Gaussian 1/e half-width = 0.10 us, delay = 0.20 us
Odd dark start, delayed pulses: peak upper population = 0.14929
Odd dark start, coincident pulses: peak upper population = 5.4e-29
Relative commutator at -0.05 and +0.05 us, delayed: 1.13928
Relative commutator, coincident: 0.0e+00
all tests passed
```
